# Tunnelling through a Schottky barrier: two-band correction to the exponent

## Question

An electron at the Fermi energy of a nickel contact tunnels into the conduction band of n-type GaN. The semiconductor is described by two basis functions, one for the conduction-band edge and one for the valence-band edge.

1. Derive the imaginary wave number $\kappa$ in the gap. [4 marks]
2. Find the tunnelling exponent of a triangular barrier in closed form. [6 marks]
3. Evaluate it for the data below and compare it with the one-band value. [4 marks]
4. Obtain the leading correction for a low barrier. [3 marks]
5. Show that the exponent for a barrier as high as the gap is the Zener exponent of the same two-level model. [3 marks]

**Conventions.** The elementary charge $q$ and the field strength $F$ are positive. The metal fills $x<0$. The barrier height $\phi$ is the energy of the conduction-band edge at $x=0$, measured from the Fermi energy. The field is uniform along the tunnelling path, the transverse wave vector is zero, and image-force lowering is left out. The depth of the electron below the local conduction-band edge is therefore

$$D(x)=\phi-qFx ,\qquad 0\le x\le x_t=\frac{\phi}{qF}.$$

The transmission is taken in the semiclassical form with unit prefactor,

$$T=e^{-B},\qquad B=2\int_0^{x_t}\kappa\,dx .$$

The ratio $s=\phi/E_g$ lies between 0 and 1.

**Data.** The gap of wurtzite GaN is $E_g=$ 3.44 eV at 300 K (compiled value, Wing 2021). The other parameters are assumed and define a model contact: barrier height $\phi=$ 1.0 eV, band-edge mass $m^*=$ 0.2 electron masses, and field $F=$ 2 × 10⁶ V/cm.

## Solution

### 1. Two levels give the dispersion in the gap

A gap needs two bands, so two basis functions are the smallest possible set. With energies measured from the local midgap and $\Delta=E_g/2$, the Hamiltonian is

$$H(k)=\begin{pmatrix}\Delta & Pk\\ Pk & -\Delta\end{pmatrix},\qquad \varepsilon=\pm\sqrt{\Delta^2+P^2k^2}.$$

The real coupling $P>0$ follows from the band-edge mass. Near $k=0$ the upper band is $\varepsilon\approx\Delta+P^2k^2/E_g$. Setting the second term equal to $\hbar^2k^2/(2m^*)$ gives

$$P^2=\frac{\hbar^2E_g}{2m^*}.$$

For the model contact, $P=$ 0.810 eV nm.

Inside the gap $\varepsilon=\Delta-D$ and $k=i\kappa$. The eigenvalue equation becomes

$$(\Delta-D)^2=\Delta^2-P^2\kappa^2
\quad\Rightarrow\quad P^2\kappa^2=D(E_g-D).$$

Division by $E_g$ and insertion of $P^2$ give the Franz–Kane form

$$\boxed{\frac{\hbar^2\kappa^2}{2m^*}=D\left(1-\frac{D}{E_g}\right)}$$

The same $\kappa$ governs the envelope in the barrier. Replacing $k$ by $-i\,d/dx$ turns the eigenvalue equation into

$$\frac{d\psi}{dx}=M\psi,\qquad M=\frac{i}{P}\begin{pmatrix}0&\varepsilon+\Delta\\ \varepsilon-\Delta&0\end{pmatrix},\qquad M^2=\frac{\Delta^2-\varepsilon^2}{P^2}\,\mathbb 1=\kappa^2\,\mathbb 1 .$$

The local growth and decay rates are thus $+\kappa$ and $-\kappa$.

At the metal interface $D=\phi$, and the decay rate there is 1.93 nm⁻¹. The one-band relation $\hbar^2\kappa_1^2/(2m^*)=D$ gives 2.29 nm⁻¹ at the same point.

### 2. Closed form of the exponent

Since $dD=-qF\,dx$, the integral over position becomes an integral over depth:

$$B=\frac{2}{qF}\int_0^{\phi}\kappa\,dD
=\frac{2\sqrt{2m^*}\,E_g^{3/2}}{\hbar qF}\,J(s),\qquad
J(s)=\int_0^s\sqrt{u(1-u)}\,du ,$$

with $u=D/E_g$. The two-level model suggests the substitution. Its gap relation $\varepsilon^2+P^2\kappa^2=\Delta^2$ is a circle, with

$$\varepsilon=\Delta\cos\theta,\qquad P\kappa=\Delta\sin\theta,\qquad 0\le\theta\le\pi .$$

Then $u=(1-\cos\theta)/2$, so both $\sqrt{u(1-u)}$ and $du/d\theta$ equal $\tfrac12\sin\theta$. With $\cos\theta_s=1-2s$,

$$J(s)=\frac14\int_0^{\theta_s}\sin^2\theta\,d\theta=\frac{\theta_s-\sin\theta_s\cos\theta_s}{8}.$$

The angle is $\theta_s=\arccos(1-2s)=\arcsin(2s-1)+\pi/2$, and its sine is $\sin\theta_s=2\sqrt{s(1-s)}$. Hence

$$\boxed{B=\frac{2\sqrt{2m^*}\,E_g^{3/2}}{\hbar qF}\left\{\frac{(2s-1)\sqrt{s(1-s)}}{4}+\frac{\arcsin(2s-1)+\pi/2}{8}\right\}}$$

In the parameters of the two-level Hamiltonian the same result reads

$$B=\frac{\Delta^2}{PqF}\left(\theta_s-\sin\theta_s\cos\theta_s\right).$$

Apart from the factor $1/(PqF)$, this is the area of the segment cut from a circle of radius $\Delta$ by a chord with half-angle $\theta_s$.

### 3. Numbers for the model contact

The tunnelling path has length $x_t=$ 5.00 nm, and the barrier ratio is $s=$ 0.291. The angle is $\theta_s=$ 1.14 rad, which gives $J(s)=$ 0.09484. The prefactor of $J$ in $B$ is 146. Their product is

$B=$ 13.86.

In the one-band model $\kappa_1=\sqrt{2m^*D}/\hbar$, and the same integration gives

$$B_1=\frac{2}{qF}\int_0^\phi\frac{\sqrt{2m^*D}}{\hbar}\,dD=\frac{4\sqrt{2m^*}\,\phi^{3/2}}{3\hbar qF}.$$

For the model contact $B_1=$ 15.27. The second band therefore lowers the exponent by 9.23 percent. The transmission rises from 2.33 × 10⁻⁷ to 9.53 × 10⁻⁷, a factor of 4.10.

The sign follows from the dispersion: $1-D/E_g<1$ throughout the interior of the path, so $\kappa<\kappa_1$ there. The factor in the transmission is $e^{B_1-B}$; it depends on the difference of the exponents, not on their ratio.

### 4. Low barrier

For $0\le u\le1$ the binomial series is

$$\sqrt{1-u}=1-\frac u2-\frac{u^2}{8}-\dots$$

Every coefficient after the first is negative. Multiplication by $\sqrt u$ and integration term by term give

$$J(s)=\frac23s^{3/2}\left(1-\frac{3s}{10}-\frac{3s^2}{56}-\dots\right).$$

The one-band exponent corresponds to $J_1=\tfrac23s^{3/2}$. The ratio of the exponents is therefore

$$\boxed{\frac{B}{B_1}=1-\frac{3s}{10}+O(s^2)}$$

All omitted terms are negative, so the linear formula gives an upper bound to $B$ for $0<s\le1$. For the model contact it gives 13.94, which exceeds the closed-form value by 0.57 percent.

### 5. Barrier as high as the gap

At $s=1$ the angle is $\theta_s=\pi$. The path then crosses the whole gap, from the valence-band edge at the interface to the conduction-band edge at $x_t$. The segment becomes a full disc, and $J(1)=\pi/8$:

$$B(1)=\frac{\pi\Delta^2}{PqF}=\frac{\pi\sqrt{2m^*}\,E_g^{3/2}}{4\hbar qF}.$$

The two-level model provides an independent derivation. Let the uniform field extend through an unbounded crystal. The electron's wave number then obeys $\hbar\,dk/dt=qF$, and $H(k(t))$ is a Landau–Zener problem.

In the basis $(1,\pm1)/\sqrt2$ the diagonal energies are $\pm Pk$ and the off-diagonal element is $\Delta$. The separation of the diagonal energies changes at the rate

$$r=\frac{d(2Pk)}{dt}=\frac{2PqF}{\hbar}.$$

The state $(1,1)/\sqrt2$ belongs to the valence band for $k\to-\infty$ and to the conduction band for $k\to+\infty$. Staying in this state is therefore the interband transition. For a passage from $t=-\infty$ to $t=+\infty$, the Landau–Zener theorem gives its probability as

$$T_Z=\exp\left(-\frac{2\pi\Delta^2}{\hbar r}\right)=\exp\left(-\frac{\pi\Delta^2}{PqF}\right).$$

The exponent equals $B(1)$. With the gap, mass and field of the model contact it is 57.4.

### Comparison with the general statement

The general statement is that the ratio $B/B_1$ depends on the barrier and the gap through $s$ alone:

$$\frac{B}{B_1}=\frac{3J(s)}{2s^{3/2}} .$$

The mass and the field cancel because both exponents contain the factor $\sqrt{m^*}/F$. The table compares this ratio with the linear formula.

| $s$ | $J(s)$ | $B/B_1$ from the closed form | $1-3s/10$ |
|---|---|---|---|
| 1/10 | 0.02044 | 0.9694 | 0.9700 |
| 0.291 (model contact) | 0.09484 | 0.9077 | 0.9128 |
| 1/2 | 0.1963 | 0.8330 | 0.8500 |
| 1 | 0.3927 | 0.5890 | 0.7000 |

The last row has the closed value $B/B_1=3\pi/16$. The gap between the last two columns widens with $s$, since each omitted term of the series grows in magnitude with $s$.

The two-level Hamiltonian thus reproduces the general exponent for every $0<s\le1$ under the stated premises: a uniform field, zero transverse wave vector, no image force and the semiclassical exponent. At $s=1$ the Landau–Zener result confirms that exponent without the semiclassical integral.